# Nernst peak of a nearly compensated semimetal in strong magnetic field: verification in Python

```python
"""Nernst peak of a nearly compensated semimetal in a strong magnetic field.

Result under test: when the field B is swept, the Nernst signal
N = E_y/(-dT/dx) peaks where sigma_xx = |sigma_xy| and reaches s/(2|rho|),
to leading order in the imbalance delta = |rho|/n.
  s    total entropy density of electrons and holes
  rho  net charge density n_h - n_e
  J = sigma E - alpha grad T,  open circuit: E = S grad T, S = sigma^-1 alpha
Atomic units with k_B = 1 inside; B along z; electron charge -1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import entr, expit

PC = const.physical_constants
HARTREE_EV = PC["Hartree energy in eV"][0]
HARTREE_K = PC["hartree-kelvin relationship"][0]
TESLA = 1 / PC["atomic unit of mag. flux density"][0]
BOHR_CM = PC["Bohr radius"][0] * 100
PER_CM3 = BOHR_CM**3
CM2_VS = 1e-4 / TESLA                       # mobility unit in atomic units
UV_K = const.k / const.e * 1e6              # k_B/e in microvolt per kelvin
S_CM = const.e**2 / (const.hbar * PC["Bohr radius"][0]) / 100
POCKETS = 2


def states_below(x, masses):
    return POCKETS * np.sqrt(np.prod(masses)) * (2 * x)**1.5 / (3 * np.pi**2)


def level_density(x, masses):
    return POCKETS * np.sqrt(np.prod(masses)) * np.sqrt(2 * x) / np.pi**2


def shell_conductivity(states, tau, mx, my, q, B):
    """Conductivity of one energy shell: xx, yy, xy."""
    damp = 1 + (B * tau)**2 / (mx * my)
    return (states * tau / mx / damp, states * tau / my / damp,
            q * states * B * tau**2 / (mx * my) / damp)


def thermal_grid(zeta, T, order):
    """Nodes x and weights containing -df/dx; x is kinetic energy."""
    lo, hi = np.sqrt(max(0, zeta - 40 * T)), np.sqrt(max(0, zeta) + 40 * T)
    node, weight = np.polynomial.legendre.leggauss(order)
    y = lo + (hi - lo) * (node + 1) / 2
    f = expit((zeta - y**2) / T)
    g = expit((y**2 - zeta) / T)
    return y**2, weight * (hi - lo) / 2 * 2 * y * f * g / T


def carrier(q, n, masses, mobility, T, power=0.0, order=200):
    """Pocket set with tau = tau0 (x/zeta)^power and given density n."""
    md = np.prod(masses)**(1 / 3)
    e_fermi = (3 * np.pi**2 * n / POCKETS)**(2 / 3) / (2 * md)

    def excess(zeta):
        x, w = thermal_grid(zeta, T, order)
        return np.sum(w * states_below(x, masses)) / n - 1
    zeta = brentq(excess, -30 * T, e_fermi + 5 * T, xtol=1e-18, rtol=1e-14)
    x, w = thermal_grid(zeta, T, order)
    tau = mobility * np.sqrt(masses[0] * masses[1]) * np.ones_like(x)
    if power:
        tau = tau * (x / zeta)**power
    return dict(q=q, n=n, masses=masses, zeta=zeta, T=T, w=w, tau=tau,
                N=states_below(x, masses), z=(x - zeta) / T)


def entropy(c):
    """Entropy density from the definition, -f ln f - (1-f) ln(1-f)."""
    zeta, T = c["zeta"], c["T"]

    def integrand(x):
        a = (x - zeta) / T
        return level_density(x, c["masses"]) * (entr(expit(a)) + entr(expit(-a)))
    return quad(integrand, max(0, zeta - 40 * T), max(0, zeta) + 40 * T,
                epsabs=0, epsrel=1e-10, limit=400)[0]


def density(c):
    zeta, T = c["zeta"], c["T"]

    def integrand(x):
        return level_density(x, c["masses"]) * expit((zeta - x) / T)
    mid = max(0, zeta)
    return sum(quad(integrand, a, b, epsabs=0, epsrel=1e-10, limit=400)[0]
               for a, b in ((0, mid), (mid, mid + 40 * T)) if b > a)


def tensors(parts, B):
    sigma, alpha = np.zeros((2, 2)), np.zeros((2, 2))
    for c in parts:
        xx, yy, xy = shell_conductivity(c["N"], c["tau"], c["masses"][0],
                                        c["masses"][1], c["q"], B)
        for out, factor in ((sigma, c["w"]), (alpha, c["w"] * c["z"] / c["q"])):
            a, b, h = (np.sum(factor * v) for v in (xx, yy, xy))
            out += np.array([[a, h], [-h, b]])
    return sigma, alpha


def thermopower(parts, B):
    return np.linalg.solve(*tensors(parts, B))


def nernst(parts, B, swapped=False):
    S = thermopower(parts, B)
    return S[0, 1] if swapped else -S[1, 0]


def net_charge(parts):
    return sum(c["q"] * c["n"] for c in parts)


def limit_field(parts):
    """Field where the leading strong-field conductivities cross."""
    big = 1e6 * max(np.max(c["masses"][0] / c["tau"]) for c in parts)
    sigma = tensors(parts, big)[0]
    return np.sqrt(sigma[0, 0] * sigma[1, 1]) * big**2 / abs(net_charge(parts))


def peak(parts, swapped=False):
    start = np.log(limit_field(parts))
    best = minimize_scalar(lambda u: -nernst(parts, np.exp(u), swapped),
                           bounds=(start - 1, start + 1), method="bounded",
                           options={"xatol": 1e-9})
    return np.exp(best.x), -best.fun


def crossing(parts):
    start = limit_field(parts)

    def gap(B):
        sigma = tensors(parts, B)[0]
        return sigma[0, 0] / abs(sigma[0, 1]) - 1
    return brentq(gap, start / 2, start * 2, xtol=1e-20, rtol=1e-13)


def moments(parts):
    """K, C, A of the strong-field expansion (isotropic masses)."""
    K = C = A = 0.0
    for c in parts:
        u = c["masses"][0] / c["tau"]
        K += np.sum(c["w"] * c["N"] * u)
        C += c["q"] * np.sum(c["w"] * c["N"] * u**2)
        A += c["q"] * np.sum(c["w"] * c["N"] * u * c["z"])
    return K, C, A


# ---------- example parameters: rough regime of clean WTe2 ----------
T_K, N_E, DELTA, MASS = 5.0, 6e19, 0.05, 0.4
MU_E, MU_H, SOUND = 1e5, 8e4, 2500.0
T = T_K / HARTREE_K
ISO = (MASS, MASS, MASS)


def pair(delta, temp=T, mu_e=MU_E, mu_h=MU_H, power=0.0, order=200,
         m_e=ISO, m_h=ISO):
    n = N_E * PER_CM3
    return [carrier(-1, n, m_e, mu_e * CM2_VS, temp, power, order),
            carrier(+1, n * (1 + delta), m_h, mu_h * CM2_VS, temp, power, order)]


def ceiling(parts):
    return sum(entropy(c) for c in parts) / (2 * abs(net_charge(parts)))


# ---------- test: shell conductivity and Onsager symmetry from orbits ----------
def orbit_kernel(W, B, q, tau, energy):
    """Shell average of v_i(0) times damped past path of v_j; W = 1/mass."""
    turn = q * B * np.array([[0, 1], [-1, 0]]) @ W

    def rhs(t, y):
        U = y[:4].reshape(2, 2)
        return np.concatenate([(-turn @ U).ravel(),
                               (np.exp(-t / tau) * W @ U).ravel()])
    start = np.concatenate([np.eye(2).ravel(), np.zeros(4)])
    path = solve_ivp(rhs, (0, 35 * tau), start, method="DOP853",
                     rtol=1e-10, atol=1e-12).y[4:, -1].reshape(2, 2)
    root = np.linalg.cholesky(np.linalg.inv(W))
    cosines, weights = np.polynomial.legendre.leggauss(8)
    total = np.zeros((2, 2))
    for c, w in zip(cosines, weights):
        for phi in 2 * np.pi * np.arange(12) / 12:
            n = np.sqrt(1 - c * c) * np.array([np.cos(phi), np.sin(phi)])
            k = np.sqrt(2 * energy) * root @ n
            total += w / 24 * np.outer(W @ k, path @ k)
    return total


test_masses, test_tau, test_B, test_E = (0.5, 1.2, 0.8), 3.0, 0.4, 0.7
for q in (-1, 1):
    kernel = orbit_kernel(np.diag([1 / 0.5, 1 / 1.2]), test_B, q, test_tau, test_E)
    direct = level_density(test_E, test_masses) * kernel
    xx, yy, xy = shell_conductivity(states_below(test_E, test_masses), test_tau,
                                    0.5, 1.2, q, test_B)
    assert np.allclose(direct, [[xx, xy], [-xy, yy]], rtol=1e-6)
tilted = np.array([[1.5, 0.6], [0.6, 0.9]])
forward = orbit_kernel(tilted, test_B, 1, test_tau, test_E)
reverse = orbit_kernel(tilted, -test_B, 1, test_tau, test_E)
assert np.allclose(forward, reverse.T, rtol=1e-6)
assert abs(forward[0, 1] - reverse[0, 1]) > 0.01 * abs(forward[0, 0])

# ---------- test: charges subtract, entropies add, at any degeneracy ----------
example = pair(DELTA)
for temp in (T, example[0]["zeta"]):
    parts = pair(DELTA, temp=temp)
    B_big = 1e5 / (MU_H * CM2_VS)
    sigma, alpha = tensors(parts, B_big)
    charge = density(parts[1]) - density(parts[0])
    assert abs(sigma[0, 1] * B_big / charge - 1) < 1e-6
    assert abs(alpha[0, 1] * B_big / sum(map(entropy, parts)) - 1) < 1e-6

# ---------- test: leading result and first-order shifts ----------
for power in (0.0, -0.5, 1.5):
    for delta in (-0.002, 0.002):
        parts = pair(delta, mu_h=MU_E / 3, power=power)
        K, C, A = moments(parts)
        rho, s = net_charge(parts), sum(map(entropy, parts))
        B_peak, height = peak(parts)
        B_cross = crossing(parts)
        shift = rho * C / K**2
        tol = 0.02 * abs(delta)             # room for second order in delta
        assert abs(height / ceiling(parts) - 1 - shift + rho * A / (K * s)) < tol
        assert abs(B_peak * abs(rho) / K - 1 + shift) < tol
        assert abs(B_cross * abs(rho) / K - 1 - shift) < tol
        assert np.sign(thermopower(parts, B_peak)[0, 0]) == np.sign(rho)

tiny = pair(1e-4)
tiny_ratio = peak(tiny)[1] / ceiling(tiny)
tiny_field_ratio = peak(tiny)[0] / crossing(tiny)
assert abs(tiny_ratio - 1) < 1e-4 and abs(tiny_field_ratio - 1) < 1e-4

# ---------- test: semicircle, compensated limit, doping sweep ----------
small = pair(1e-3)
radius = ceiling(small)
for factor in (0.1, 0.3, 1, 3, 10):
    S = thermopower(small, factor * limit_field(small))
    assert abs(np.hypot(S[0, 0] - radius, S[0, 1]) / radius - 1) < 0.01
balanced = pair(0.0)
K0 = moments(balanced)[0]
s0 = sum(map(entropy, balanced))
for muB in (1e3, 1e4):
    B = muB / (MU_E * CM2_VS)
    assert abs(nernst(balanced, B) * K0 / (s0 * B) - 1) < 1e-3
B = crossing(small)
doping_ratio = nernst(balanced, B) / nernst(small, B)
assert abs(doping_ratio - 2) < 0.005

# ---------- test: anisotropic masses, different for the two carriers ----------
aniso = pair(1e-3, m_e=(0.2, 0.8, 0.4), m_h=(0.5, 0.7, 0.3))
B1, h1 = peak(aniso)
B2, h2 = peak(aniso, swapped=True)
sig = tensors(aniso, B1)[0]
assert abs(np.sqrt(h1 * h2) / ceiling(aniso) - 1) < 3e-3
assert abs(h1 / h2 / (sig[0, 0] / sig[1, 1]) - 1) < 3e-3
assert abs(sig[0, 0] * sig[1, 1] / sig[0, 1]**2 - 1) < 0.01
assert abs(h1 / h2 - 1) > 0.2


# ---------- neglected effects ----------
def landau_entropy(c, B, points=6000):
    """Entropy density by explicit sum over Landau levels, spin unsplit."""
    top = c["zeta"] + 35 * c["T"]
    m = c["masses"][0]
    levels = (np.arange(int(top * m / B) + 1) + 0.5) * B / m
    kz = np.linspace(0, np.sqrt(2 * m * top), points)
    a = (levels[:, None] + kz**2 / (2 * m) - c["zeta"]) / c["T"]
    value = (entr(expit(a)) + entr(expit(-a))).sum(axis=0)
    integral = 2 * (kz[1] - kz[0]) * (value.sum() - value[0] / 2 - value[-1] / 2)
    return POCKETS * 2 * B / (4 * np.pi**2) * integral


def phonon_entropy(q_max, speed, temp):
    """Entropy density of three acoustic branches with wavevector < q_max."""
    def integrand(x):
        return x**2 * (x / np.expm1(x) - np.log1p(-np.exp(-x)))
    value = quad(integrand, 0, speed * q_max / temp, epsabs=0, epsrel=1e-9)[0]
    return 3 * (temp / speed)**3 * value / (2 * np.pi**2)


assert abs(phonon_entropy(60, 1, 1) / (2 * np.pi**2 / 15) - 1) < 1e-6
el, ho = example
s_e, s_h = entropy(el), entropy(ho)
assert abs(landau_entropy(el, TESLA) / s_e - 1) < 1e-3
B_peak, height = peak(example)
B_cross = crossing(example)
wiggle = max(abs(landau_entropy(el, B_peak * (1 + d)) / s_e - 1)
             for d in np.linspace(-0.01, 0.01, 13))
k_fermi = (3 * np.pi**2 * el["n"] / POCKETS)**(1 / 3)
sound = SOUND / PC["atomic unit of velocity"][0]
drag = phonon_entropy(2 * k_fermi, sound, T) / (s_e + s_h)
fine = peak(pair(DELTA, order=400))[1]
assert abs(fine / height - 1) < 1e-6
stretch = (MASS / np.sqrt(2), MASS * np.sqrt(2), MASS)
stretched = pair(DELTA, m_e=stretch, m_h=stretch)

# ---------- printed numbers ----------
K, C, A = moments(example)
rho, s = net_charge(example), s_e + s_h
sigma = tensors(example, B_cross)[0]
S_top = thermopower(example, B_peak)
print(f"temperature: {T_K:.1f} K")
print(f"electron density: {N_E:.3e} cm^-3")
print(f"hole density: {ho['n'] / PER_CM3:.3e} cm^-3")
print(f"net density: {rho / PER_CM3:.3e} cm^-3")
print(f"mass of both carriers: {MASS:.2f} m_e; pockets of each: {POCKETS}")
print(f"electron mobility: {MU_E:.2e} cm2/Vs")
print(f"hole mobility: {MU_H:.2e} cm2/Vs")
print(f"electron Fermi energy: {el['zeta'] * HARTREE_EV:.5f} eV")
print(f"hole Fermi energy: {ho['zeta'] * HARTREE_EV:.5f} eV")
print(f"thermal energy: {T * HARTREE_EV:.3e} eV")
print(f"entropy per electron: {s_e / el['n']:.5f} k_B")
print(f"entropy per hole: {s_h / ho['n']:.5f} k_B")
print(f"total entropy per net carrier: {s / rho:.4f} k_B")
print(f"leading peak field K/|rho|: {K / rho / TESLA:.4f} T")
print(f"leading peak field: {K / rho:.4e} atomic units")
print(f"leading peak height s/(2|rho|): {s / (2 * rho) * UV_K:.3f} uV/K")
print(f"leading peak height: {s / (2 * rho):.4f} k_B/e")
print(f"mobility*B at peak, electrons: {MU_E * CM2_VS * B_peak:.2f}")
print(f"mobility*B at peak, holes: {MU_H * CM2_VS * B_peak:.2f}")
print(f"full Boltzmann peak field: {B_peak / TESLA:.4f} T")
print(f"full Boltzmann crossing field: {B_cross / TESLA:.4f} T")
print(f"full Boltzmann peak height: {height * UV_K:.3f} uV/K")
print(f"sigma_xx at crossing: {sigma[0, 0] * S_CM:.2f} S/cm")
print(f"sigma_xy at crossing: {sigma[0, 1] * S_CM:.2f} S/cm")
print(f"S_xx at the peak: {S_top[0, 0] * UV_K:.3f} uV/K")
print(f"S_xx limit s/rho: {s / rho * UV_K:.3f} uV/K")
print(f"first-order term rho*C/K^2: {rho * C / K**2:+.5f}")
print(f"first-order term -rho*A/(K*s): {-rho * A / (K * s):+.5f}")
print(f"full height / leading height: {height / ceiling(example):.5f}")
for delta in (0.2, 0.01):
    p = pair(delta)
    print(f"same ratio at imbalance {delta}: {peak(p)[1] / ceiling(p):.5f}")
print(f"same ratio at imbalance 0.0001: {tiny_ratio:.7f}")
print(f"compensated / crossing signal, same B: {doping_ratio:.4f}")
print(f"quadrature shift of height: {abs(fine - height) * UV_K:.1e} uV/K")
for power in (-0.5, 1.5):
    value = peak(pair(DELTA, power=power))[1]
    print(f"height, tau ~ energy^{power}: {value * UV_K:.3f} uV/K")
print(f"height, m_y/m_x = 2, gradient x: {peak(stretched)[1] * UV_K:.3f} uV/K")
print(f"height, m_y/m_x = 2, gradient y: {peak(stretched, True)[1] * UV_K:.3f} uV/K")
print(f"Landau spacing at peak: {B_peak / MASS * HARTREE_EV:.3e} eV")
print(f"largest Landau change of electron entropy: {100 * wiggle:.3f} percent")
print(f"sound speed (rough): {SOUND:.0f} m/s")
print(f"phonon (q < 2k_F) / carrier entropy: {drag:.2f}")
print(f"dragged share that doubles the signal: {100 / drag:.1f} percent")
print("all assertions hold")
```

Output:

```
temperature: 5.0 K
electron density: 6.000e+19 cm^-3
hole density: 6.300e+19 cm^-3
net density: 3.000e+18 cm^-3
mass of both carriers: 0.40 m_e; pockets of each: 2
electron mobility: 1.00e+05 cm2/Vs
hole mobility: 8.00e+04 cm2/Vs
electron Fermi energy: 0.08801 eV
hole Fermi energy: 0.09092 eV
thermal energy: 4.309e-04 eV
entropy per electron: 0.02416 k_B
entropy per hole: 0.02338 k_B
total entropy per net carrier: 0.9742 k_B
leading peak field K/|rho|: 4.6250 T
leading peak field: 1.9677e-05 atomic units
leading peak height s/(2|rho|): 41.975 uV/K
leading peak height: 0.4871 k_B/e
mobility*B at peak, electrons: 46.00
mobility*B at peak, holes: 36.80
full Boltzmann peak field: 4.6000 T
full Boltzmann crossing field: 4.6497 T
full Boltzmann peak height: 42.081 uV/K
sigma_xx at crossing: 1027.61 S/cm
sigma_xy at crossing: 1027.61 S/cm
S_xx at the peak: 41.870 uV/K
S_xx limit s/rho: 83.951 uV/K
first-order term rho*C/K^2: +0.00599
first-order term -rho*A/(K*s): -0.00290
full height / leading height: 1.00252
same ratio at imbalance 0.2: 1.00741
same ratio at imbalance 0.01: 1.00054
same ratio at imbalance 0.0001: 1.0000056
compensated / crossing signal, same B: 2.0009
quadrature shift of height: 9.9e-09 uV/K
height, tau ~ energy^-0.5: 42.024 uV/K
height, tau ~ energy^1.5: 42.254 uV/K
height, m_y/m_x = 2, gradient x: 59.512 uV/K
height, m_y/m_x = 2, gradient y: 29.756 uV/K
Landau spacing at peak: 1.331e-03 eV
largest Landau change of electron entropy: 0.074 percent
sound speed (rough): 2500 m/s
phonon (q < 2k_F) / carrier entropy: 7.67
dragged share that doubles the signal: 13.0 percent
all assertions hold
```
